\section*{Porod law, invariant and dynamic scaling}

\subsection*{1. Premises and conventions}

I treat a two-phase solid, statistically homogeneous and isotropic, with sharp and smooth interfaces. Phase 1 fills the volume fraction $\phi$ and has scattering-length density $\rho_1$. Phase 2 fills $1-\phi$ and has $\rho_2$. I write $\Delta\rho=\rho_1-\rho_2$, and $S/V$ for the interface area per unit volume of the whole sample.

With $\eta=\rho-\langle\rho\rangle$, I define
\begin{equation}
C(r)=\langle\eta(\mathbf x)\,\eta(\mathbf x+\mathbf r)\rangle,\qquad \gamma(r)=\frac{C(r)}{C(0)} .
\end{equation}
I take single elastic scattering, with the polarisation factor divided out and the forward beam removed. The cross-section per unit volume and solid angle is then
\begin{equation}
I(k)=\int C(r)\,e^{-i\mathbf k\cdot\mathbf r}\,d^3r
=\frac{4\pi}{k}\int_0^\infty r\,C(r)\sin(kr)\,dr ,
\label{eq:I}
\end{equation}
where $k$ is the modulus of the scattering vector and the second form follows from the angular integral. I assume that $C$ is continuous and absolutely integrable over space.

\subsection*{2. The correlation at short distance}

The mean density is $\phi\rho_1+(1-\phi)\rho_2$, so $\eta=(1-\phi)\Delta\rho$ in phase 1 and $\eta=-\phi\,\Delta\rho$ in phase 2. Hence
\begin{equation}
C(0)=\left[\phi(1-\phi)^2+(1-\phi)\phi^2\right](\Delta\rho)^2=\phi(1-\phi)(\Delta\rho)^2 .
\label{eq:C0}
\end{equation}

For $r>0$ I expand the square of a difference. By homogeneity both ends have the same variance, which gives
\begin{equation}
C(r)=C(0)-\tfrac12\left\langle[\eta(\mathbf x+\mathbf r)-\eta(\mathbf x)]^2\right\rangle
=C(0)-\tfrac12(\Delta\rho)^2P(r).
\label{eq:P}
\end{equation}
Here $P(r)$ is the probability that the two ends lie in different phases, since the difference is then $\pm\Delta\rho$ and otherwise zero.

To find $P$, I count the segments that cross an interface element $dS$ with normal $\mathbf n$. Their starting points fill an oblique prism of volume $|\mathbf n\cdot\mathbf r|\,dS=r|\cos\theta|\,dS$. I assume bounded curvature and a finite distance between separate sheets. A short segment that crosses twice must then meet the surface with $|\cos\theta|$ of order $r$, so the prism volume per area is of order $r^2$. To first order I may therefore add the prisms. Isotropy makes $|\cos\theta|$ uniform on $[0,1]$, with mean $\tfrac12$, so
\begin{equation}
P(r)=\frac{S}{V}\,\frac r2+O(r^2).
\end{equation}
Putting this into \eqref{eq:P} and dividing by \eqref{eq:C0}, I get
\begin{equation}
\gamma(r)=1-\frac{r}{\ell}+O(r^2),\qquad
\ell=\frac{4\phi(1-\phi)}{S/V}.
\label{eq:gamma}
\end{equation}

\subsection*{3. The Porod tail}

Let $g(r)=r\,C(r)$. I assume that $C''$ is bounded near $r=0$, that $g$, $g'$ and $g''$ vanish at infinity, and that $g'''$ is absolutely integrable. Three integrations by parts give
\begin{equation}
\int_0^\infty g\sin(kr)\,dr=\frac{g(0)}{k}-\frac{g''(0)}{k^3}-\frac1{k^3}\int_0^\infty g'''\cos(kr)\,dr .
\label{eq:parts}
\end{equation}
Here $g(0)=0$. Since $g''=2C'+rC''$, I also have $g''(0)=2C'(0)$. The last integral tends to zero for large $k$ by the Riemann--Lebesgue lemma. From \eqref{eq:I},
\begin{equation}
k^4I(k)\to-8\pi C'(0)=\frac{8\pi C(0)}{\ell}.
\end{equation}
Inserting $C(0)$ and $\ell$, the factors $\phi(1-\phi)$ cancel:
\begin{equation}
\boxed{\,K\equiv\lim_{k\to\infty}k^4I(k)=2\pi(\Delta\rho)^2\,\frac SV\,}
\label{eq:porod}
\end{equation}

\subsection*{4. The invariant}

$I$ is bounded because $C$ is absolutely integrable, and $k^2I$ falls as $k^{-2}$ by \eqref{eq:porod}. The integral of $k^2I$ therefore converges, and the inverse transform at $r=0$ reads
\begin{equation}
C(0)=\frac1{(2\pi)^3}\int I\,d^3k=\frac1{2\pi^2}\int_0^\infty k^2I(k)\,dk .
\end{equation}
With \eqref{eq:C0},
\begin{equation}
\boxed{\,Q\equiv\int_0^\infty k^2I(k)\,dk=2\pi^2\phi(1-\phi)(\Delta\rho)^2\,}
\label{eq:Q}
\end{equation}
Dividing \eqref{eq:porod} by \eqref{eq:Q} removes the contrast:
\begin{equation}
\frac SV=\pi\phi(1-\phi)\frac KQ,\qquad \ell=\frac{4Q}{\pi K}.
\label{eq:ratio}
\end{equation}
A common calibration factor in $I$ drops out of both expressions.

\subsection*{5. One length: the scaling form}

Now I let the structure coarsen in $d$ dimensions, with $\phi$ and $\Delta\rho$ constant in time. The scaling premise is that one length $L(t)$ carries all the time dependence, $\gamma(r,t)=G(r/L)$. Substituting $\mathbf r=L\mathbf y$ in the $d$-dimensional transform gives
\begin{equation}
I(k,t)=L^d F(kL),\qquad F(x)=C(0)\int G(y)\,e^{-i\mathbf x\cdot\mathbf y}\,d^dy .
\label{eq:scaling}
\end{equation}

For the tail of $F$, I take sharp interfaces, so that $G(y)=1-ay+\dots$ with $a>0$. I compare $G$ with $e^{-ay}$, which has the same linear term. I write the exponential as a sum of Gaussians,
\begin{equation}
e^{-ay}=\frac{a}{2\sqrt\pi}\int_0^\infty s^{-3/2}e^{-a^2/(4s)}\,e^{-sy^2}\,ds .
\label{eq:sub}
\end{equation}
Each Gaussian transforms into $(\pi/s)^{d/2}e^{-x^2/(4s)}$. With $u=1/s$ the remaining integral is a gamma function:
\begin{align}
\int e^{-ay}e^{-i\mathbf x\cdot\mathbf y}d^dy
&=\frac{a\,\pi^{(d-1)/2}}{2}\int_0^\infty u^{(d-1)/2}e^{-(a^2+x^2)u/4}\,du\nonumber\\
&=\frac{c_d\,a}{(a^2+x^2)^{(d+1)/2}},\qquad
c_d=2^d\pi^{(d-1)/2}\,\Gamma\!\left(\tfrac{d+1}2\right).
\label{eq:exp}
\end{align}

The remainder $H=G-e^{-ay}$ has no linear term. I assume that $G$ has a power series in $y$ at the origin, is smooth for $y>0$, and is integrable over space together with its derivatives away from the origin. The $y^2$ term of $H$ is a polynomial in the coordinates, so its derivatives are bounded near the origin. The derivatives of order $d+1$ of the $y^3$ term grow at most as $y^{2-d}$, which is integrable against $y^{d-1}dy$, and higher terms are less singular. The Riemann--Lebesgue lemma applied to these derivatives shows that $x^{d+1}$ times the transform of $H$ tends to zero. Thus
\begin{equation}
\boxed{\,F(x)\to c_d\,a\,C(0)\,x^{-(d+1)}\,}
\label{eq:tail}
\end{equation}

In three dimensions $c_3=8\pi$ and $\ell=L/a$, so \eqref{eq:scaling} and \eqref{eq:tail} give $k^4I\to8\pi C(0)/\ell$, in agreement with Section 3. The exponential also checks the invariant. Its transform has
\begin{equation}
\int_0^\infty\frac{8\pi a\,x^2}{(a^2+x^2)^2}\,dx=8\pi a\,\frac{\pi}{4a}=2\pi^2 .
\end{equation}

For the peak, I assume that $F$ has a single highest maximum at some $x_m>0$. Then $k_m=x_m/L$, and the height is
\begin{equation}
\boxed{\,I_m=L^dF(x_m)=x_m^d\,F(x_m)\,k_m^{-d}\,}
\label{eq:peak}
\end{equation}
The product $I_mk_m^d$ is therefore constant in time. For $d=3$, $\ell=L/a$ also makes $S/V$ and $K$ proportional to $1/L$, hence to $k_m$, while $Q$ stays constant.

\subsection*{6. Two curves of an aged Al--Zn wiring metal}

I take a model Al--Zn wiring metal that meets the premises above, with an assumed phase fraction $\phi=$ 0.2. The small-angle X-ray readings are made up for this exercise. The first curve has
\begin{itemize}
\item invariant $Q=$ 126 cm$^{-1}$\,nm$^{-3}$,
\item Porod constant $K_1=$ 75 cm$^{-1}$\,nm$^{-4}$,
\item peak position $k_{m1}=$ 1.2 nm$^{-1}$ and peak height $I_{m1}=$ 100 cm$^{-1}$.
\end{itemize}
After further ageing the peak sits at $k_{m2}=$ 0.8 nm$^{-1}$.

From \eqref{eq:ratio} I find $(S/V)_1=$ 0.299 nm$^{-1}$ and $\ell_1=$ 2.14 nm. Since $I$ is in absolute units, \eqref{eq:Q} also yields the contrast,
\begin{equation}
|\Delta\rho|=\sqrt{\frac{Q}{2\pi^2\phi(1-\phi)}} ,
\end{equation}
which is 2.00 × 10¹¹ cm$^{-2}$.

The scaling premise now fixes the second curve. The length has grown by the factor $L_2/L_1=k_{m1}/k_{m2}=$ 1.50. With $d=3$,
\begin{equation}
I_{m2}=I_{m1}\left(\frac{k_{m1}}{k_{m2}}\right)^3,\qquad
K_2=K_1\frac{k_{m2}}{k_{m1}},\qquad
\left(\frac SV\right)_2=\left(\frac SV\right)_1\frac{k_{m2}}{k_{m1}} .
\end{equation}
The peak height becomes 338 cm$^{-1}$, the Porod constant 50.0 cm$^{-1}$\,nm$^{-4}$, and the interface area per volume 0.199 nm$^{-1}$. The model's peak has risen and its Porod tail has dropped, at the same invariant.